# Density-of-States Change on Bonding Two Chains from Their Surface Green Functions: verification in Python

```python
# Result under test: bonding two semi-infinite chains changes the total density
# of states (per spin) by
#     drho(E) = -(1/pi) d/dE arg D(E),   D = det(1 - gL V gR V^+),
# where gL, gR are the surface Green functions of the separate chains and V is
# the bond between their end cells. One orbital per end: D = 1 - tau^2 gL gR.
# Left: metal chain (site energy EPS_M, hopping T_M). Right: semiconductor chain
# with alternating site energies E_C, E_V (its band edges) and hopping T_S,
# ending on an E_C site. Energies in eV from the Fermi level. dN = -arg D / pi
# is the change in the number of states below E.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

EPS_M, T_M = -1.0, 2.0
E_C, E_V, T_S = 0.65, -0.45, 1.0
TAU = 1.2
CELL = 0.38                      # semiconductor cell length, nm
KT = const.k * 300.0 / const.e   # eV
MID, HALF_GAP = (E_C + E_V) / 2, (E_C - E_V) / 2
OUTER = np.sqrt(HALF_GAP**2 + 4 * T_S**2)
M_LOW, M_HIGH = EPS_M - 2 * T_M, EPS_M + 2 * T_M
EDGES = np.array([M_LOW, MID - OUTER, E_V, E_C, MID + OUTER, M_HIGH])


def g_metal(z, eps=EPS_M):
    """Surface Green function of the metal chain and its energy derivative."""
    w = np.asarray(z) + 0j - eps
    g = (w - np.sqrt(w - 2 * T_M) * np.sqrt(w + 2 * T_M)) / (2 * T_M**2)
    return g, g / (2 * T_M**2 * g - w)


def g_semi(z):
    """Surface Green function of the semiconductor chain and its derivative."""
    z = np.asarray(z) + 0j
    x, y = z - E_C, z - E_V
    root = (np.sqrt(x) * np.sqrt(y) * np.sqrt(z - (MID - OUTER))
            * np.sqrt(z - (MID + OUTER)))
    g = (x * y - root) / (2 * x * T_S**2)
    return g, ((x + y) * g - T_S**2 * g**2 - 1) / (-root)


def determinant(z, tau=TAU, shift=0.0, overlap=0.0, eps=EPS_M):
    """D and dD/dz; shift acts on the metal end, overlap joins the two ends."""
    gl, dgl = g_metal(z, eps)
    gr, dgr = g_semi(z)
    h = tau + overlap * z
    d = 1 - shift * gl - h**2 * gl * gr
    dd = (-shift * dgl - 2 * overlap * h * gl * gr
          - h**2 * (dgl * gr + gl * dgr))
    return d, dd


def delta_n(energy, **kw):
    return -np.angle(determinant(energy, **kw)[0]) / np.pi


def delta_rho(energy, **kw):
    d, dd = determinant(energy, **kw)
    return -np.imag(dd / d) / np.pi


def side_traces(z, tau=TAU):
    """Trace of the change in G over the left and over the right chain."""
    gl, dgl = g_metal(z)
    gr, dgr = g_semi(z)
    d = 1 - tau**2 * gl * gr
    return -tau**2 * dgl * gr / d, -tau**2 * dgr * gl / d


NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def integrate(func, lo, hi):
    """Quadrature split at band edges; the cosine map tames root behaviour."""
    inner = [e for e in EDGES if lo < e < hi]
    points = [lo] + inner + [hi]
    theta = 0.5 * np.pi * (NODES + 1)
    total = 0.0
    for a, b in zip(points[:-1], points[1:]):
        e = 0.5 * (a + b) - 0.5 * (b - a) * np.cos(theta)
        jac = 0.5 * (b - a) * np.sin(theta) * 0.5 * np.pi
        total += np.sum(WEIGHTS * jac * func(e))
    return total


def thermal_dn(mu, **kw):
    def integrand(e):
        return delta_n(e, **kw) / (4 * KT * np.cosh((e - mu) / (2 * KT))**2)
    return integrate(integrand, M_LOW, M_HIGH)


def site_energies(n):
    right = np.where(np.arange(n) % 2 == 0, E_C, E_V)
    return np.full(n, EPS_M), right


# ---- finite chains, dense inverse at complex energy ----
n = 150
left, right = site_energies(n)
hop = np.concatenate([np.full(n - 1, -T_M), [0.0], np.full(n - 1, -T_S)])
h0 = np.diag(np.concatenate([left, right])) + np.diag(hop, 1) + np.diag(hop, -1)
z = 0.2 + 0.5j
green0 = np.linalg.inv(z * np.eye(2 * n) - h0)
assert abs(green0[n - 1, n - 1] - g_metal(z)[0]) < 1e-9
assert abs(green0[n, n] - g_semi(z)[0]) < 1e-9
for shift, overlap in [(0.0, 0.0), (0.7, 0.0), (0.0, 0.1), (-0.4, 0.15)]:
    h1, s1 = h0.copy(), np.eye(2 * n)
    h1[n - 1, n] = h1[n, n - 1] = -TAU
    h1[n - 1, n - 1] += shift
    s1[n - 1, n] = s1[n, n - 1] = overlap
    green1 = np.linalg.inv(z * s1 - h1)
    change = np.trace(s1 @ green1) - np.trace(green0)
    d, dd = determinant(z, shift=shift, overlap=overlap)
    assert abs(change - dd / d) < 1e-8
    if shift == 0.0 and overlap == 0.0:
        diff = np.diag(green1 - green0)
        tl, tr = side_traces(z)
        assert abs(diff[:n].sum() - tl) < 1e-8
        assert abs(diff[n:].sum() - tr) < 1e-8

# ---- two orbitals per cell: the matrix determinant ----
rng = np.random.default_rng(3)


def random_block():
    return rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))


def block_chain(cells):
    a, b = random_block(), random_block()
    up = np.kron(np.diag(np.ones(cells - 1), 1), b)
    return np.kron(np.eye(cells), a + a.conj().T) + up + up.conj().T


cells = 30
m = 2 * cells
hl, hr, bond = block_chain(cells), block_chain(cells), random_block()
joined = np.zeros((2 * m, 2 * m), complex)
joined[:m, :m], joined[m:, m:] = hl, hr
joined[m - 2:m, m:m + 2] = bond
joined[m:m + 2, m - 2:m] = bond.conj().T


def block_det(zz):
    gl = np.linalg.inv(zz * np.eye(m) - hl)[-2:, -2:]
    gr = np.linalg.inv(zz * np.eye(m) - hr)[:2, :2]
    return np.linalg.det(np.eye(2) - gl @ bond @ gr @ bond.conj().T)


zb, step = 0.3 + 0.8j, 1e-4
log_slope = (block_det(zb + step) - block_det(zb - step)) / (2 * step)
log_slope /= block_det(zb)
trace_change = (np.trace(np.linalg.inv(zb * np.eye(2 * m) - joined))
                - np.trace(np.linalg.inv(zb * np.eye(m) - hl))
                - np.trace(np.linalg.inv(zb * np.eye(m) - hr)))
assert abs(trace_change - log_slope) < 1e-5   # finite-difference error

# ---- long finite chains: thermally smoothed counts of real eigenvalues ----
n_long = 1000
left, right = site_energies(n_long)
e_left = eigvalsh_tridiagonal(left, np.full(n_long - 1, -T_M))
e_right = eigvalsh_tridiagonal(right, np.full(n_long - 1, -T_S))
e_apart = np.concatenate([e_left, e_right])


def bonded_levels(tau, shift=0.0):
    diag = np.concatenate([left, right])
    diag[n_long - 1] += shift
    off = np.concatenate([np.full(n_long - 1, -T_M), [-tau],
                          np.full(n_long - 1, -T_S)])
    return eigvalsh_tridiagonal(diag, off)


def count_change(levels, mu):
    return (expit((mu - levels) / KT).sum()
            - expit((mu - e_apart) / KT).sum())


gr_f, dgr_f = (complex(v) for v in g_semi(0.0))
gl_f, dgl_f = (complex(v) for v in g_metal(0.0))
u_neutral = -TAU**2 * gr_f.real
strong = 4.0
levels = bonded_levels(TAU)
levels_strong = bonded_levels(strong)
levels_shifted = bonded_levels(TAU, u_neutral)
worst = 0.0
for mu in (-3.0, -1.0, 0.0, E_C, 1.2):
    for lev, kw in ((levels, {}), (levels_strong, {"tau": strong}),
                    (levels_shifted, {"shift": u_neutral})):
        worst = max(worst, abs(count_change(lev, mu) - thermal_dn(mu, **kw)))
assert worst < 1e-6

# ---- bound state of a strong bond ----
e_bound = brentq(lambda e: determinant(e, tau=strong)[0].real,
                 M_HIGH + 1e-6, 30.0, xtol=1e-13)
assert abs(e_bound - levels_strong[-1]) < 1e-8
between = 0.5 * (M_HIGH + e_bound)
assert abs(delta_n(between + 1e-9j, tau=strong) + 1) < 1e-6
assert levels[-1] < M_HIGH and levels[0] > M_LOW   # none in the example

# ---- equal chains joined by their own hopping ----
e_test = EPS_M + np.array([-3.1, -0.4, 2.2])
g, dg = g_metal(e_test)
equal = -np.imag(-2 * T_M**2 * g * dg / (1 - T_M**2 * g**2)) / np.pi
exact = -1 / (np.pi * np.sqrt(4 * T_M**2 - (e_test - EPS_M)**2))
assert np.allclose(equal, exact, atol=1e-12)
g_edge = g_metal(M_LOW + 1e-10)[0]
edge_half = -np.angle(1 - T_M**2 * g_edge**2) / np.pi
assert abs(edge_half - 0.5) < 1e-4

# ---- half state at the conduction edge, and conservation of states ----
jump = float(delta_n(E_C + 1e-10) - delta_n(E_C - 1e-10))
smooth_total = integrate(delta_rho, M_LOW, M_HIGH)
assert abs(jump + 0.5) < 1e-4
assert abs(smooth_total + jump) < 1e-3

# ---- induced gap states, site by site at a real energy in the gap ----
n_gap = 120
inverse = np.diag(np.concatenate([[1 / gl_f], -site_energies(n_gap)[1]]))
off = np.concatenate([[TAU], np.full(n_gap - 1, T_S)])
inverse = inverse + np.diag(off, 1) + np.diag(off, -1)
ldos = -np.diag(np.linalg.inv(inverse)).imag / np.pi
gap_formula = TAU**2 * abs(dgr_f.real) * ldos[0]
rho_left, rho_right = (-float(np.imag(v)) / np.pi for v in side_traces(0.0))
assert abs(ldos[1:].sum() - rho_right) < 1e-9
assert abs(gap_formula - rho_right) < 1e-9
kappa = 2 * np.arcsinh(np.sqrt(-E_C * E_V) / (2 * T_S)) / CELL
decay = 1 / (2 * kappa)
assert abs(CELL / np.log(ldos[5] / ldos[7]) - decay) < 1e-8

# ---- grand potential of the bond ----
def omega(lev):
    return -KT * np.logaddexp(0, -lev / KT).sum()


omega_levels = omega(levels) - omega(e_apart)
omega_phase = -integrate(lambda e: expit(-e / KT) * delta_n(e), M_LOW, M_HIGH)
assert abs(omega_levels - omega_phase) < 1e-6
omega_zero = -integrate(delta_n, M_LOW, 0.0)
omega_contour = -quad(lambda y: np.log(abs(determinant(1j * y)[0])),
                      0, np.inf, limit=300)[0] / np.pi
assert abs(omega_zero - omega_contour) < 1e-6

# ---- effective mass at the conduction edge from the Bloch matrix ----
def upper_band(phase):
    f = -T_S * (1 + np.exp(-1j * phase))
    return np.linalg.eigvalsh(np.array([[E_C, f], [np.conj(f), E_V]]))[1]


hb2 = const.hbar**2 / (const.m_e * const.e) * 1e18     # eV nm^2
dk = 1e-3
curvature = (upper_band(np.pi + dk) - 2 * upper_band(np.pi)
             + upper_band(np.pi - dk)) / dk**2 * CELL**2
mass = hb2 / curvature
assert abs(mass - hb2 * HALF_GAP / (T_S * CELL)**2) < 1e-4

# ---- effects left out of the model ----
t_perp, s_end = 0.5, 0.1
angles = 2 * np.pi * (np.arange(40) + 0.5) / 40
eps_k = EPS_M - 2 * t_perp * (np.cos(angles)[:, None] + np.cos(angles))
dn_k = float(np.mean(delta_n(0.0, eps=eps_k)))
rho_k = float(np.mean(delta_rho(0.0, eps=eps_k)))
doping, bending, eps_rel = 1e17, 0.5, 12.0             # cm^-3, V, -
permittivity = eps_rel * const.epsilon_0
field = np.sqrt(2 * const.e * doping * 1e6 * bending / permittivity)  # V/m
image = np.sqrt(const.e * field / (4 * np.pi * permittivity))         # V

d_f, dd_f = (complex(v) for v in determinant(0.0))
rho_f, dn_f = float(delta_rho(0.0)), float(delta_n(0.0))
induced = integrate(lambda e: -np.imag(side_traces(e)[1]) / np.pi, E_V, 0.0)
areal = 2 * rho_right / (CELL * 1e-7)**2

print("Energies from the Fermi level; densities and counts per spin")
print(f"metal site energy, hopping: {EPS_M:.2f}, {T_M:.2f} eV")
print(f"metal band: {M_LOW:.2f} to {M_HIGH:.2f} eV")
print(f"semiconductor edges E_V, E_C: {E_V:.2f}, {E_C:.2f} eV")
print(f"semiconductor outer edges: {MID-OUTER:.4f}, {MID+OUTER:.4f} eV")
print(f"semiconductor hopping, bond tau: {T_S:.2f}, {TAU:.2f} eV")
print(f"cell length: {CELL:.2f} nm; edge mass: {mass:.3f} m_e")
print(f"gL(0): {gl_f.real:.5f} {gl_f.imag:+.5f}i 1/eV")
print(f"gR(0): {gr_f.real:.5f} 1/eV (real in the gap)")
print(f"gL'(0): {dgl_f.real:.5f} {dgl_f.imag:+.5f}i 1/eV^2")
print(f"gR'(0): {dgr_f.real:.5f} 1/eV^2")
print(f"D(0): {d_f.real:.5f} {d_f.imag:+.5f}i")
print(f"D'(0): {dd_f.real:.5f} {dd_f.imag:+.5f}i 1/eV")
print(f"arg D(0): {np.angle(d_f):.5f} rad; dN(0): {dn_f:.5f}")
print(f"drho(0): {rho_f:.5f} 1/eV")
print(f"  metal side {rho_left:.5f}, semiconductor side {rho_right:.5f} 1/eV")
print(f"local density on bonded metal end: {ldos[0]:.5f} 1/eV")
print("E (eV), arg D (rad), dN, drho (1/eV):")
for e in (-3.0, -1.0, -0.3, 0.3, 1.0, 2.5):
    ph = float(np.angle(determinant(e)[0]))
    print(f"  {e:5.2f} {ph:9.5f} {float(delta_n(e)):9.5f}"
          f" {float(delta_rho(e)):9.5f}")
print(f"jump of dN at E_C: {jump:.4f}")
print(f"integral of smooth drho: {smooth_total:.4f}")
print(f"gap-state density decay length at E=0: {decay:.4f} nm")
print(f"gap states on semiconductor, E_V to 0: {induced:.5f}")
print(f"areal gap-state density, laterally uncoupled chains, both spins: {areal:.3e} 1/(eV cm^2)")
print(f"bond grand potential, 0 K: {omega_zero:.5f} eV per spin")
print(f"  both spins: {2*omega_zero:.5f} eV")
print(f"  by contour integral: {omega_contour:.5f} eV per spin")
print(f"strong bond {strong:.1f} eV: bound state at {e_bound:.5f} eV")
print(f"  top level of finite chain: {levels_strong[-1]:.5f} eV")
print(f"largest count error, {n_long} sites per chain: {worst:.1e}")
print("Neglected effects:")
print(f"metal-end shift for no charge added by bonding: {u_neutral:.4f} eV")
print(f"  drho(0) with it: {float(delta_rho(0.0, shift=u_neutral)):.5f} 1/eV")
print(f"end overlap {s_end:.1f}: drho(0) ="
      f" {float(delta_rho(0.0, overlap=s_end)):.5f} 1/eV")
print(f"300 K (kT = {KT:.5f} eV): smeared dN(0) = {thermal_dn(0.0):.5f}")
print(f"metal transverse hopping {t_perp:.1f} eV: dN(0) = {dn_k:.5f},"
      f" drho(0) = {rho_k:.5f} 1/eV")
print(f"doping {doping:.0e} cm^-3, bending {bending:.1f} V,"
      f" permittivity {eps_rel:.0f}")
print(f"  depletion field: {field*1e-8:.4f} MV/cm")
print(f"  potential drop over decay length: {field*decay*1e-6:.3f} mV")
print(f"  image-force barrier lowering: {image*1e3:.1f} meV")
print("done: every assertion held")
```

Printed output:

```
Energies from the Fermi level; densities and counts per spin
metal site energy, hopping: -1.00, 2.00 eV
metal band: -5.00 to 3.00 eV
semiconductor edges E_V, E_C: -0.45, 0.65 eV
semiconductor outer edges: -1.9742, 2.1742 eV
semiconductor hopping, bond tau: 1.00, 1.20 eV
cell length: 0.38 nm; edge mass: 0.290 m_e
gL(0): 0.12500 -0.48412i 1/eV
gR(0): -0.63694 1/eV (real in the gap)
gL'(0): 0.12500 +0.03227i 1/eV^2
gR'(0): -1.14081 1/eV^2
D(0): 1.11465 -0.44403i
D'(0): 0.31999 -0.76570i 1/eV
arg D(0): -0.37909 rad; dN(0): 0.12067
drho(0): 0.15730 1/eV
  metal side -0.01855, semiconductor side 0.17585 1/eV
local density on bonded metal end: 0.10704 1/eV
E (eV), arg D (rad), dN, drho (1/eV):
  -3.00  -0.21590   0.06872   0.03555
  -1.00  -0.14400   0.04584  -0.10166
  -0.30  -0.22054   0.07020   0.21090
   0.30  -0.54856   0.17461   0.21984
   1.00   0.53344  -0.16980  -0.11033
   2.50   0.42362  -0.13484   0.28959
jump of dN at E_C: -0.5000
integral of smooth drho: 0.5000
gap-state density decay length at E=0: 0.3555 nm
gap states on semiconductor, E_V to 0: 0.12503
areal gap-state density, laterally uncoupled chains, both spins: 2.436e+14 1/(eV cm^2)
bond grand potential, 0 K: -0.32315 eV per spin
  both spins: -0.64630 eV
  by contour integral: -0.32315 eV per spin
strong bond 4.0 eV: bound state at 4.40672 eV
  top level of finite chain: 4.40672 eV
largest count error, 1000 sites per chain: 5.2e-13
Neglected effects:
metal-end shift for no charge added by bonding: 0.9172 eV
  drho(0) with it: 0.25315 1/eV
end overlap 0.1: drho(0) = 0.17366 1/eV
300 K (kT = 0.02585 eV): smeared dN(0) = 0.12073
metal transverse hopping 0.5 eV: dN(0) = 0.11803, drho(0) = 0.15660 1/eV
doping 1e+17 cm^-3, bending 0.5 V, permittivity 12
  depletion field: 0.1228 MV/cm
  potential drop over decay length: 4.366 mV
  image-force barrier lowering: 38.4 meV
done: every assertion held
```
